# First half: the correction factor and its derivation

## 1. One bath oscillator

A vibration gives up a quantum ħω to a single oscillator of mass M₁ and angular frequency ω. The force which couples them is F = cu, where u is the displacement of the oscillator and c is a constant. How strongly can the oscillator take up the quantum, and what would classical mechanics say about the same strength?

In quantum mechanics the oscillator goes from level n to level n+1. The squared matrix element of the force is

c² |⟨n+1|u|n⟩|² = c² (ħ/2M₁ω)(n+1).

At temperature T the level n has probability (1−r)rⁿ, with r = e^(−x) and x = ħω/kT. The mean of n is

n̄ = (1−r) Σ n rⁿ = (1−r) · r/(1−r)² = r/(1−r) = 1/(eˣ−1),

and therefore n̄+1 = 1/(1−r) = 1/(1−e^(−x)). The thermal strength for taking up a quantum is

W_qm = c² (ħ/2M₁ω) / (1−e^(−x)).

In classical mechanics the oscillator moves as u = A cos(ωt+φ). This is the sum of two rotating parts, (A/2)e^(−iωt−iφ) and its complex conjugate. One part has the squared size A²/4. The energy is M₁ω²A²/2 and its thermal mean is kT, so ⟨A²⟩ = 2kT/(M₁ω²). The classical strength at one sign of the frequency is

W_cl = c² ⟨A²⟩/4 = c² kT/(2M₁ω²).

The ratio is

W_qm/W_cl = (ħ/2M₁ω)(2M₁ω²/kT)/(1−e^(−x)) = x/(1−e^(−x)).

The constant c and the mass have cancelled. Because the ratio depends on the frequency and the temperature alone, it survives when the single oscillator is replaced by a continuous bath. The sections that follow show this and state what must hold for it.

## 2. The model and its assumptions

A vibrational coordinate q has two levels, 1 above 0, with the spacing E₁−E₀ = ħω₀ > 0. The Hamiltonian is

H = H_s + H_b − qF,
H_b = Σ [p_k²/(2m_k) + m_k ω_k² u_k²/2],
F = Σ c_k u_k.

H_s belongs to the vibration alone and H_b to the bath. Four assumptions enter.

1. The bath is harmonic and F is linear in its coordinates.
2. Both levels see the same bath, which requires the diagonal elements q₁₁ and q₀₀ to be equal. The origin of q is then placed so that both vanish, and the u_k are measured from the bath's equilibrium at that origin.
3. The bath frequencies form a continuum around ω₀. A single sharp line would exchange its energy with the vibration back and forth, and no rate would exist.
4. The coupling is weak, so that the decay is slow compared with the vibration and with the loss of memory in the bath.

The bath is described by its spectral density

J(ω) = (π/2) Σ [c_k²/(m_k ω_k)] δ(ω−ω_k), for ω > 0.

All spectra are two-sided, with the convention

S(ω) = ∫ dt e^(iωt) ⟨F(t)F(0)⟩, t from −∞ to ∞.

A cosine integral over positive times alone gives half of the classical spectrum, and a factor of two is lost if the definitions are mixed.

## 3. The golden-rule rate as a force spectrum

Let the vibration start in level 1 and the bath in its state a, with energy ε_a. First-order perturbation theory gives the amplitude for finding level 0 and the bath state b at time t:

A_b(t) = (i/ħ) q₀₁ F_ba ∫₀ᵗ dt′ e^(i(ω_ba−ω₀)t′), ω_ba = (ε_b−ε_a)/ħ.

The usual prefactor −i/ħ has become i/ħ because the coupling is −qF. With Δ = ω_ba−ω₀ the squared integral is

|∫₀ᵗ dt′ e^(iΔt′)|² = 4 sin²(Δt/2)/Δ².

As a function of Δ this is a peak of width about 1/t and area 2πt. When t is long enough for the peak to be narrower than any structure in the bath, it acts as 2πt δ(Δ). The probability then grows in proportion to t. Division by t, a sum over final states b and an average over initial states with thermal probabilities p_a give

k₁₀ = (2π/ħ²) |q₁₀|² Σ_ab p_a |F_ba|² δ(ω_ba−ω₀).

The time t must also be short compared with 1/k₁₀, since first-order theory ignores the loss of the initial state. Both demands can be met when the coupling is weak.

The same sum is contained in the force spectrum. With F(t) = e^(iH_b t/ħ) F e^(−iH_b t/ħ),

⟨F(t)F(0)⟩ = Σ_ab p_a |F_ba|² e^(−iω_ba t),

and the time integral with e^(iωt) turns each term into 2πδ(ω−ω_ba). Hence

k₁₀ = |q₁₀|² S_qm(ω₀)/ħ².

Positive frequency selects ω_ba = ω₀, which means that the bath gains the energy ħω₀. The upward rate k₀₁ needs a bath that loses this energy, so it contains S_qm(−ω₀). Exchanging the names a and b in the sum for S_qm(−ω) gives the sum for S_qm(ω) with p_b in place of p_a. Since ε_b = ε_a+ħω there, p_b = p_a e^(−ħω/kT), and

S_qm(−ω) = e^(−ħω/kT) S_qm(ω), k₀₁ = e^(−x) k₁₀, x = ħω₀/kT.

This is detailed balance. It has not used the harmonic form of the bath.

## 4. The quantum spectrum of the harmonic bath

For one mode, with lowering operator a and raising operator a†,

u_k(t) = √(ħ/2m_kω_k) [a e^(−iω_k t) + a† e^(iω_k t)].

In a thermal state ⟨aa†⟩ = n̄_k+1 and ⟨a†a⟩ = n̄_k, while ⟨aa⟩ and ⟨a†a†⟩ vanish because they change the number of quanta. Therefore

⟨u_k(t)u_k(0)⟩ = (ħ/2m_kω_k) [(n̄_k+1)e^(−iω_k t) + n̄_k e^(iω_k t)].

Different modes are independent and have zero mean, so their cross terms vanish. At positive ω the first exponential alone contributes:

S_qm(ω) = Σ c_k² (ħ/2m_kω_k)(n̄_k+1) 2πδ(ω−ω_k).

The delta function lets n̄_k+1 be taken at ω and moved out of the sum. What remains is πħ Σ [c_k²/(m_kω_k)] δ(ω−ω_k), which is 2ħJ(ω). Thus

S_qm(ω) = 2ħJ(ω)/(1−e^(−ħω/kT)).

## 5. The classical spectrum of the same bath

Newton's equation for a free mode has the solution

u_k(t) = u_k(0) cos ω_k t + [v_k(0)/ω_k] sin ω_k t.

In classical equilibrium ⟨u_k²⟩ = kT/(m_kω_k²), and position and velocity at one time are uncorrelated. The correlation function of the force is

⟨F(t)F(0)⟩_cl = Σ c_k² [kT/(m_kω_k²)] cos ω_k t.

The transform of cos ω_k t is π[δ(ω−ω_k)+δ(ω+ω_k)]. At positive ω,

S_cl(ω) = π kT Σ [c_k²/(m_kω_k²)] δ(ω−ω_k).

One factor 1/ω_k may be written as 1/ω under the delta function. The remaining sum is 2J(ω)/π, and

S_cl(ω) = 2kT J(ω)/ω.

The classical spectrum is even in ω, so it assigns equal strength to uptake and release of energy by the bath. A classical force cannot by itself produce detailed balance between two quantum levels.

## 6. The ratio and its limits

Where J(ω₀) is not zero, division gives

S_qm(ω₀)/S_cl(ω₀) = [2ħJ/(1−e^(−x))] · [ω₀/(2kTJ)] = x/(1−e^(−x)).

With the name f(x) = x/(1−e^(−x)), the result is

k₁₀ = f(x) |q₁₀|² S_cl(ω₀)/ħ².

This equality is exact within the golden rule and under the assumptions of section 2. The matrix element q₁₀ stays quantum mechanical. The classical force must come from the same bath at the same temperature, with q held fixed. If q were free to move in the classical calculation, F would also contain the bath's response to q. For a harmonic vibration of mass m, Newton's equation then reads m(ω₀²−ω²)q = F at each frequency, so the spectrum of the total force vanishes at ω₀ and cannot give the rate. If J(ω₀) = 0 both spectra vanish and the formula correctly gives no rate in this order.

The upward rate carries the factor

e^(−x) f(x) = x/(eˣ−1) = f(−x).

For small x the denominator is 1−e^(−x) = x−x²/2+…, so f(x) = 1+x/2+…, and the classical result is recovered at high temperature. For large x, f(x) approaches x. The classical spectrum falls in proportion to T while the factor grows as 1/T, and the downward rate tends to the constant 2|q₁₀|²J(ω₀)/ħ. This is spontaneous emission into the bath. The thermal fluctuations of the classical force at fixed q vanish at zero temperature and do not contain it. For a harmonic vibration it appears in classical mechanics as friction, as section 7 shows.

Detailed balance alone does not fix the factor. Another choice is to set the symmetrised quantum spectrum equal to the classical one:

[S_qm(ω₀)+S_qm(−ω₀)]/2 = S_qm(ω₀)(1+e^(−x))/2 → S_cl(ω₀).

It leads to the factor 2/(1+e^(−x)), which obeys detailed balance too but never exceeds 2. For the harmonic bath it is too small by

f(x)(1+e^(−x))/2 = (x/2)(1+e^(−x))/(1−e^(−x)) = (x/2) coth(x/2).

## 7. Which rate must be corrected

Let the vibration itself be harmonic with mass m, so that |q₁₀|² = ħ/(2mω₀). The difference of the two factors is f(x)−e^(−x)f(x) = x. Hence

k₁₀−k₀₁ = x |q₁₀|² S_cl/ħ²
= (ħω₀/kT) · (ħ/2mω₀) · (2kTJ/ω₀)/ħ²
= J(ω₀)/(mω₀).

Call this rate γ. Temperature and ħ have both dropped out. To see what γ means, use the squared matrix elements of a harmonic ladder: the step n → n−1 has the rate nk₁₀, and n → n+1 has (n+1)k₀₁. The mean number of quanta N obeys

dN/dt = −k₁₀N + k₀₁(N+1) = −γN + k₀₁.

The excess energy decays at the rate γ. The individual rates are k₁₀ = γ(n̄+1) and k₀₁ = γn̄, where n̄ is taken at ω₀, because their difference is γ and their ratio is e^(−x).

Classical mechanics gives the same γ. If q moves as e^(−iωt), each bath mode obeys m_k(ω_k²−ω²)u_k = c_k q. The resulting force is χ(ω)q, with

χ(ω) = Σ c_k²/[m_k(ω_k²−ω²)].

The response must follow its cause, which places ω just above the real axis. Each term then has the imaginary part (π/2ω_k)(c_k²/m_k)δ(ω−ω_k) for ω > 0, and Im χ = J. The vibration obeys m(ω₀²−ω²) = χ(ω). For weak coupling ω₀²−ω² ≈ 2ω₀(ω₀−ω), so

ω ≈ ω₀ − χ(ω₀)/(2mω₀).

The amplitude decays at the rate J/(2mω₀) and the energy at twice that, which is γ. For a harmonic bath and a linear force, a classical energy decay rate of a harmonic vibration is therefore already right; with a nonlinear force it need not be. The factor f(x) belongs to the rate from level 1 to level 0; applied to γ it would make the energy decay too fast by f(x).

# Second half: limits of the factor, and a Si–H bond

## 8. Symbols and results carried over

The vibration has the coordinate q, mass m, frequency ω₀ and matrix element q₁₀. It is coupled by −qF to a bath with spectral density J. The classical and quantum force spectra are S_cl and S_qm, both two-sided. With x = ħω₀/kT and f(x) = x/(1−e^(−x)), the first half gave

k₁₀ = f(x)|q₁₀|²S_cl(ω₀)/ħ², k₀₁ = e^(−x)k₁₀,
γ = k₁₀−k₀₁ = J(ω₀)/(mω₀),
ω ≈ ω₀−χ(ω₀)/(2mω₀), Im χ = J.

Here γ is the energy decay rate of a harmonic vibration and χ is the response of the force to q. The relation k₀₁ = e^(−x)k₁₀ holds for any bath in equilibrium. The factor f(x) and the expressions in J were derived for a harmonic bath and a force linear in its coordinates.

## 9. What happens in an anharmonic bath

For any bath in equilibrium the factor f connects the quantum spectrum with a particular average, the Kubo-transformed correlation function. With β = 1/kT it is

K(t) = (1/β) ∫₀^β dλ ⟨e^(λH_b) F(t) e^(−λH_b) F(0)⟩.

In the energy states of the bath the extra exponentials multiply each term p_a|F_ba|²e^(−iω_ba t) by e^(−λħω_ba). The average over λ is

(1/β) ∫₀^β dλ e^(−λħω) = (1−e^(−βħω))/(βħω) = 1/f(βħω).

Each term of the quantum spectrum is divided by f, so S_qm(ω) = f(ħω/kT) S_K(ω) without any assumption about the bath. For the harmonic bath and a linear force, S_K = 2ħJ/(ħω/kT) = 2kTJ/ω, which is S_cl. The derived factor is exact because the Kubo and classical spectra coincide in this case.

In an anharmonic bath they need not coincide. Take one oscillator with the potential u²/2+u⁴/4, in units where ħ, its mass and its harmonic frequency are 1, at kT = 1/3. Diagonalization on a grid gives K(0) for the force F = u, and a classical integral gives ⟨u²⟩. Their ratio is 0.776. Without the quartic term it is 1.00000. Now K(0) is the integral of S_K over all frequencies divided by 2π, and the classical variance is the same integral of S_cl. Since the integrals differ by 22% of the classical value, the two spectra cannot agree everywhere, and the factor fails somewhere in the spectrum. This oscillator is strongly anharmonic, and the 22% is not an estimate for a solid.

## 10. A force that creates two quanta

Let the bath be harmonic but the force quadratic, F = (b/2)u², where u is a sum of many modes. For two different modes 1 and 2 the square contains 2u₁u₂. If both modes take up a quantum, the thermal average of the squared element of u² is

4 · (ħ/2m₁ω₁)(n̄₁+1) · (ħ/2m₂ω₂)(n̄₂+1).

The averages multiply because the modes are independent. In the classical calculation each mode contributes kT/(2m_kω_k²) instead, by the argument of section 1. The ratio for this pair is

f(x₁)f(x₂), with x₁+x₂ = x.

It is a product of two factors, not the single factor f(x). For two equal quanta, each with y = x/2,

f(y)²/f(2y) = [y²/(1−e^(−y))²] · [(1−e^(−2y))/(2y)].

Writing 1−e^(−2y) = (1−e^(−y))(1+e^(−y)) and cancelling gives

f(y)²/f(2y) = (y/2)(1+e^(−y))/(1−e^(−y)) = (y/2) coth(y/2).

A single oscillator whose squared displacement takes up two quanta obeys the same law, since the average of (n+1)(n+2) is 2(n̄+1)² and the classical average of A⁴ is likewise 2⟨A²⟩², so that the two factors of 2 cancel in the ratio. Computed from grid states on the quantum side and phase averages on the classical side, the one-quantum factor is too small by 1.082 at y = 1 and by 1.657 at y = 3, as the formula requires.

For a continuum of modes the pairs are summed by a convolution. Let S_u be the spectrum of u. Each unordered pair has the weight 4, which is 2 for each ordered pair, and F² brings b²/4. Thus, apart from the line at zero frequency,

S_F(ω) = (b²/2) ∫ (dω′/2π) S_u(ω′) S_u(ω−ω′).

Negative frequencies in the integral describe quanta taken from the bath. They allow difference processes, in which one mode gains more than ħω and another gives back the surplus.

## 11. A chain as a model of the oxide

The worked example needs a bath whose response is known. Take a semi-infinite chain of sites with mass M, joined by springs K, with its end spring clamped. The force on the vibration is F = gu₁, where u₁ is the displacement of the first site.

Let G(ω) be the displacement u₁ per unit force on site 1, for motion as e^(−iωt). Newton's equation for site 1 under the force f₁ is

(2K−Mω²)u₁ − Ku₂ = f₁.

Site 2 is the first site of an identical chain, driven by the force Ku₁. Therefore u₂ = GKu₁. Inserting this and u₁ = Gf₁ gives

K²G² − (2K−Mω²)G + 1 = 0.

The solutions are complex when |2K−Mω²| < 2K, that is for 0 < ω² < ω_m² with ω_m² = 4K/M. This is the phonon band. The root with positive imaginary part describes energy leaving along the chain:

Im G = √[4K²−(2K−Mω²)²]/(2K²), Re G = (2K−Mω²)/(2K²).

The difference of squares is Mω²(4K−Mω²) = M²ω²(ω_m²−ω²). With K = Mω_m²/4,

Im G = 8ω√(ω_m²−ω²)/(Mω_m⁴) = (2/K)(ω/ω_m)√(1−ω²/ω_m²),
Re G = (1/K)(1−2ω²/ω_m²).

Since F = gu₁ and the driving force on site 1 is gq, χ = g²G and J = g² Im G. Above ω_m the imaginary part is zero, and no single phonon can take the energy.

## 12. The Si–H bend at 300 K and 400 K

The bending vibration of a Si–H bond at a Si/SiO₂ interface has a quantum of roughly 0.08 eV. Phonons of silicon reach roughly 0.065 eV and those of the oxide roughly 0.15 eV. One silicon phonon cannot take up the quantum. One oxide phonon can, provided that the oxide has modes at this energy which act on the bond; the model assumes that it does. The model uses ħω₀ = 0.08 eV, ħω_m = 0.15 eV, m = 1 u, M = 20 u and the chosen coupling constant g = 5 N/m.

The chain spring is K = 431.2 N/m, and mω₀² = 24.53 N/m. With ω₀/ω_m = 0.5333 and √(1−0.5333²) = 0.8459,

g² Im G = 25 × 2 × 0.5333 × 0.8459/431.2 = 0.0523 N/m,
γ/ω₀ = 0.0523/24.53 = 0.00213.

With ħ = 6.582×10⁻⁴ eV ps this gives γ = 0.00213×0.08/(6.582×10⁻⁴) = 0.259 ps⁻¹. The energy lifetime is 3.86 ps at both temperatures.

At 300 K, kT = 0.02585 eV and x = 3.0945. The classical force spectrum is 1.389×10⁻⁴ (eV/nm)² ps, and q₁₀ = 0.01616 nm. The classical spectrum without correction would give

(0.01616)² × 1.389×10⁻⁴/(6.582×10⁻⁴)² = 0.084 ps⁻¹.

The factor is f = 3.241, and

k₁₀ = 0.0838 × 3.241 = 0.272 ps⁻¹, k₀₁ = 0.0123 ps⁻¹.

Their difference, taken before rounding, is again 0.259 ps⁻¹. The alternative factor 2/(1+e^(−x)) = 1.913 gives 0.160 ps⁻¹, which is 41% below the harmonic result.

At 400 K, with all model parameters held fixed, x = 2.321 and f = 2.574. The uncorrected rate is 0.112 ps⁻¹ and the correct one is k₁₀ = 0.287 ps⁻¹. The alternative factor gives 0.203 ps⁻¹, 29% too low. The uncorrected rate rises by a third, as T does, while k₁₀ rises by 6%, because most of it is spontaneous emission.

## 13. Comparison with the full quantum motion

The golden rule can be avoided in this model. The vibration and a chain of 400 sites form one set of coupled harmonic oscillators, whose quantum motion follows from its normal modes. The bath starts in thermal equilibrium and the vibration in level 0 or level 1. The mean number of quanta, averaged over one vibrational period, is computed at about 1.3 ps and at about 5.3 ps, before a signal can return from the far end of the chain.

By the rate equation of section 7, the difference between the two starts decays as e^(−γt). The start from level 0 grows as n̄(1−e^(−γt)), which gives k₀₁ = γn̄, and then k₁₀ = γ+k₀₁. For the other side of the comparison, the classical spectrum comes from stepping Newton's equations for the chain. It is 0.9997 of the chain formula.

At 300 K the full motion gives k₁₀ = 0.2719 ps⁻¹, and the Newtonian spectrum times f gives 0.2714 ps⁻¹. At the model temperature where x = 1 the values are 0.4106 and 0.4099 ps⁻¹. The differences are 0.2% of the rate. They are of the size of γ/ω₀, the small parameter of weak coupling, although their origin has not been analysed further. At x = 1 the factor 2/(1+e^(−x)) would be too small by 1.082, a difference far larger than the 0.2%.

## 14. Neglected effects and the real interface

The bath shifts the vibrational quantum. From section 8 the relative shift is −g² Re G/(2mω₀²). With Re G = (1−2×0.2844)/431.2 = 0.00100 m/N it is −25×0.00100/(2×24.53) = −0.00051, or −0.041 meV. The phase of the full motion gives the same value, and the effect on x is negligible.

A cubic coupling −(g/2ℓ)qu₁² opens decay into two phonons. For an assumed length ℓ = 0.05 nm its rate at 300 K is 0.00135 of the one-phonon rate. It scales as 1/ℓ², so half the length would give four times as much. The ratio of its quantum to its classical spectrum is 2.97, less than f(x) = 3.24. Two kinds of process are mixed here. Two equal emitted quanta have f(x/2)² = 3.86. A difference process that takes back a quantum of size kT has f(x+1)f(−1) = 4.16×0.582 = 2.42.

If the two levels displaced the bath differently, the gap would fluctuate. With q₁₁−q₀₀ as large as q₁₀ and a root-mean-square site displacement of 0.0039 nm, the fluctuation is 2.0 meV. That is about 2.4% of the quantum. The bath spectrum varies on the scale of its 0.15 eV width, so a small effect on the rate is expected, but this estimate is not a calculation of it. For a harmonic vibration q₁₁−q₀₀ is zero.

The band limits and the bend energy lie near those of the real materials. The coupling constant does not have that standing, and the lifetime of 3.86 ps is a result of the model, not a prediction. The assumption most open to doubt is that the bend acts directly on an oxide site. The silicon atom of the bond is also tied to the silicon crystal, whose phonons cannot take the quantum singly, but two of them can. This channel is not in the model, and the small two-phonon share found above refers to the oxide chain alone. Silicon is the softer bath and may couple more directly to the bond, so in a real interface decay into two silicon phonons can compete with the oxide channel or exceed it; its factor is then a product of the kind f(x₁)f(x₂), not f(x). If the effective coupling to the oxide were three times weaker, the one-phonon rate would fall by nine, to about 0.03 ps⁻¹ at 300 K. A real oxide also has peaks and gaps in its phonon spectrum that a chain lacks. These features change J, but f(x) stays the same as long as the bath is harmonic and the force linear.

## 15. Why the Si–H stretch needs another factor

The stretching vibration has a quantum of roughly 0.26 eV, above the oxide band. Its one-phonon rate in this model is zero, and multiplying zero by f(x) changes nothing. A classical simulation with a nonlinear force can still show a spectrum at this frequency, and one might be tempted to correct it with f(x).

At 300 K the stretch has x = 10.06, and f(x) is also 10.06. If the force is quadratic, two oxide phonons between 0.11 and 0.15 eV share the energy. The convolution of section 10 gives a quantum spectrum 25.5 times the classical one. The one-quantum factor would make the rate too small by 2.53.

The size of this error can be seen from equal sharing. Then y = 5.03 and (y/2)coth(y/2) = 2.55. Unequal pairs have a slightly smaller product x₁x₂ at fixed sum, which lowers the average to 2.53. Decay through the bending modes of the bond or through more than two phonons lies outside this model. The correction for the stretch therefore depends on the decay path, and it has to be found together with that path. The values computed by the program stand in the numerical output below.

Table of computed values

```
bend quantum 0.080 eV; stretch quantum 0.260 eV
oxide band top 0.150 eV
bend mass 1.0 u; oxide site mass 20.0 u
coupling constant g 5.0 N/m
chain spring K 431.2 N/m
bend spring m w0^2 24.53 N/m
matrix element q10 0.01616 nm
energy decay rate, any T: 0.2592 1/ps
energy lifetime, any T: 3.858 ps
T = 300 K: kT 0.02585 eV, x 3.0945
  classical force spectrum 1.3890e-04 (eV/nm)^2 ps
  factor x/(1-exp(-x)) 3.2414
  downward rate, no correction 0.0838 1/ps
  factor 2/(1+exp(-x)) 1.9133
  downward rate with it 0.1603 1/ps
  downward rate, harmonic factor 0.2715 1/ps
  upward rate 0.01230 1/ps
T = 400 K: kT 0.03447 eV, x 2.3209
  classical force spectrum 1.8520e-04 (eV/nm)^2 ps
  factor x/(1-exp(-x)) 2.5736
  downward rate, no correction 0.1117 1/ps
  factor 2/(1+exp(-x)) 1.8212
  downward rate with it 0.2034 1/ps
  downward rate, harmonic factor 0.2874 1/ps
  upward rate 0.02822 1/ps
Newton / chain formula, classical spectrum 0.99969
exact dynamics at x = 3.095:
  downward rate 0.2719 1/ps
  Newton spectrum times factor 0.2714 1/ps
  energy decay rate 0.2596 1/ps
exact dynamics at x = 1.000:
  downward rate 0.4106 1/ps
  Newton spectrum times factor 0.4099 1/ps
  energy decay rate 0.2596 1/ps
two equal quanta, y = 1: one-quantum factor low by 1.0820
two equal quanta, y = 3: one-quantum factor low by 1.6572
Kubo/classical variance, harmonic, x = 3: 1.00000
Kubo/classical variance, quartic, x = 3: 0.7758
Neglected effects at 300 K:
  bath shift of bend quantum -0.0408 meV
  assumed anharmonic length 0.050 nm
  bend two-phonon/one-phonon rate 0.00135
  bend two-phonon quantum/classical 2.966
  rms displacement of first site 0.00388 nm
  gap fluctuation if q11-q00 = q10: 1.957 meV
stretch at 300 K: x 10.057
  one-quantum factor 10.058
  two-phonon quantum/classical 25.496
  one-quantum factor too small by 2.535
```
